\section*{Cutoff of the second Love mode of a porous dielectric film}

\section{Problem}

A porous dielectric film of thickness $h=500$ nm has shear speed $c_f=1800$ m/s. It is welded to a much thicker isotropic substrate with shear speed $c_s=5840$ m/s, and its upper surface is free. Love modes are waves that travel along the film with horizontal displacement perpendicular to the direction of travel, and whose amplitude decays into the substrate. They are numbered $n=0,1,2,\dots$, so the second mode is $n=1$.

\begin{enumerate}
\item Derive the equation that fixes the Love modes, and show how many exist at a given frequency.
\item Find the cutoff frequency of the second mode, below which it is not bound to the film.
\item How deeply does this mode reach into the substrate just above its cutoff?
\item How do errors in $h$, $c_f$ and $c_s$ affect the cutoff?
\end{enumerate}

Treat film and substrate as uniform, isotropic, linear and lossless, and the substrate as a half-space. Where densities are needed, use the rough typical values $\rho_f=1.20$ g/cm$^3$ and $\rho_s=2.33$ g/cm$^3$. The shear moduli $\mu=\rho c^2$ are then $\mu_f=3.89$ GPa and $\mu_s=79.47$ GPa.

\section{Hints}

\begin{enumerate}
\item Measure $z$ downward from the free surface. Only one displacement component is present, so each medium obeys a scalar wave equation.
\item The shear stress on a horizontal plane is $\mu\,\partial u_y/\partial z$. It vanishes at the free surface and is continuous at the interface, as is the displacement.
\item Combine the vertical wavenumber in the film and the decay constant in the substrate so that the horizontal wavenumber drops out.
\item At cutoff the decay constant goes to zero. Ask what stress the substrate then exerts on the film.
\item The horizontal wavenumber is not zero at cutoff. The phase speed there tells you its value.
\end{enumerate}

\section{Solution}

\subsection{The mode equation}

Let the wave travel along $x$, with
\begin{equation}
u_y=U(z)\,e^{i(kx-\omega t)},\qquad k>0,\ \omega>0 .
\end{equation}
In a uniform medium $\rho\,\partial_t^2u_y=\mu(\partial_x^2+\partial_z^2)u_y$. Inserting the wave gives $-\rho\omega^2U=\mu(-k^2U+U'')$. Division by $\mu$, with $\rho/\mu=1/c^2$, yields
\begin{equation}
U''+\left(\frac{\omega^2}{c^2}-k^2\right)U=0 .
\end{equation}
Define
\begin{equation}
q^2=\frac{\omega^2}{c_f^2}-k^2,\qquad
\kappa^2=k^2-\frac{\omega^2}{c_s^2}. \label{defs}
\end{equation}
A bound mode needs $\kappa>0$. The film solution with $U'(0)=0$ and the decaying substrate solution are
\begin{equation}
U=A\cos qz\quad(0<z<h),\qquad U=Be^{-\kappa(z-h)}\quad(z>h).
\end{equation}
Continuity of displacement and stress at $z=h$ requires
\begin{align}
A\cos qh&=B,\\
-\mu_f qA\sin qh&=-\mu_s\kappa B .
\end{align}
If $\cos qh$ were zero, $B$ would vanish, and the second line would require $\sin qh=0$ as well, which is impossible. We may therefore divide the second line by the first:
\begin{equation}
\mu_f q\tan qh=\mu_s\kappa. \label{love}
\end{equation}

Could $q$ be imaginary? With $q=ip$ and $p>0$, the identity $\tan(iph)=i\tanh(ph)$ turns the left side into $-\mu_fp\tanh(ph)<0$, while the right side is positive. For $q=0$ the left side is zero, which also fails. Hence $q^2>0$ and $\kappa^2>0$, or
\begin{equation}
c_f<\frac{\omega}{k}<c_s .
\end{equation}
The film must be slower than the substrate for any Love mode to exist in this model.

\subsection{Counting the modes}

Adding the two definitions in \eqref{defs} removes $k$:
\begin{equation}
q^2+\kappa^2=\omega^2\left(\frac1{c_f^2}-\frac1{c_s^2}\right).
\end{equation}
Let $x$ now stand for $qh$, and set
\begin{equation}
V=\omega h\sqrt{\frac1{c_f^2}-\frac1{c_s^2}} .
\end{equation}
Then $\kappa h=\sqrt{V^2-x^2}$. Multiplying \eqref{love} by $h$ gives one equation for $x$:
\begin{equation}
\mu_f\,x\tan x=\mu_s\sqrt{V^2-x^2},\qquad 0<x<V. \label{xeq}
\end{equation}
The right side is positive, so $\tan x$ must be positive. Roots can lie only in the intervals $n\pi<x<n\pi+\pi/2$. There the left side rises from zero without bound, since its derivative is $\mu_f(\tan x+x\sec^2x)>0$. The right side falls and reaches zero at $x=V$.

If $V>n\pi$, the right side is the larger at $x=n\pi$. At the upper end the order is reversed: either $x$ reaches $V$ and the right side vanishes, or the tangent diverges first. The curves therefore cross once. If $V\le n\pi$, the interval offers no allowed $x$. Mode $n$ thus exists when $V>n\pi$, and for $n\pi<V<(n+1)\pi$ there are $n+1$ modes.

\subsection{The cutoff frequency}

The threshold is $V=n\pi$. With $\omega=2\pi f_n$,
\begin{equation}
2\pi f_nh\,\frac1{c_f}\sqrt{1-\frac{c_f^2}{c_s^2}}=n\pi,
\end{equation}
and therefore
\begin{equation}
f_n=\frac{n\,c_f}{2h\sqrt{1-c_f^2/c_s^2}} . \label{cutoff}
\end{equation}
For the data given,
\begin{align}
\frac{c_f}{c_s}&=\frac{1800}{5840}=0.30822,\\
\sqrt{1-0.30822^2}&=0.95132,\\
\frac{c_f}{2h}&=\frac{1800\ \text{m/s}}{1000\ \text{nm}}=1.800\ \text{GHz},\\
f_1&=\frac{1.800\ \text{GHz}}{0.95132}=1.892\ \text{GHz}.
\end{align}
The second Love mode begins at about 1.89 GHz.

A finite-element solution of the layered wave equation gives a check that does not use \eqref{love}. It counts the modes whose phase speed is below $c_s$. The second one appears at 1.8921 GHz if the bottom of the substrate is free, and at 1.8922 GHz if it is clamped at a depth of 50 mm. With the clamped bottom there is one bound mode at 1.85 GHz and there are two at 1.95 GHz.

\subsection{What happens at cutoff}

At threshold $\kappa=0$, and \eqref{defs} gives $k=\omega/c_s$: the mode keeps pace with a shear wave travelling horizontally in the substrate. The displacement below the interface no longer depends on depth, so the substrate exerts no shear stress on the film. Both faces of the film are then stress-free, and the film holds $n$ vertical half-waves, $qh=n\pi$.

This is true even though the substrate is about 20 times stiffer than the film. The stress per unit displacement with which it resists the film is $\mu_s\kappa$, not $\mu_s$ alone, and it vanishes with $\kappa$. For the same reason \eqref{cutoff} contains speeds but no densities. When the film density was set to 0.8 and then to 2.5 g/cm$^3$ at fixed speeds, the finite-element cutoff stayed within 0.01\% of the formula.

Two simpler estimates can be placed beside the result. A film at rest on a rigid base, with no horizontal variation, has its lowest resonance at $c_f/4h=0.900$ GHz. That is the wrong boundary condition for the cutoff. A film with two free faces and $k=0$ resonates at $c_f/2h=1.800$ GHz. Here the faces are right but the horizontal variation is missing, and the estimate is 4.9\% below $f_1$. At cutoff the horizontal wavelength is $c_s/f_1=3086$ nm, and the vertical one in the film is $2h=1000$ nm. Both contribute to the frequency:
\begin{equation}
f_1=c_f\sqrt{\frac1{(1000\ \text{nm})^2}+\frac1{(3086\ \text{nm})^2}}
=1.892\ \text{GHz}.
\end{equation}
The half-wave estimate becomes accurate when $c_s\gg c_f$. In the opposite limit, $c_s\to c_f$ from above, $f_1$ grows without bound, because the contrast that traps the wave disappears.

\subsection{Depth of the mode above cutoff}

Let $f=f_1(1+\epsilon)$ with $0<\epsilon\ll1$, so that $V=\pi(1+\epsilon)$. Write $x=\pi+\delta$. To first order $x\tan x\approx\pi\delta$, and \eqref{xeq} becomes
\begin{equation}
\kappa h\approx\frac{\mu_f}{\mu_s}\,\pi\delta .
\end{equation}
Since $\kappa h$ is itself of first order, $x=\sqrt{V^2-(\kappa h)^2}$ differs from $V$ only in second order. Thus $\delta\approx\pi\epsilon$ and
\begin{equation}
\kappa h\approx\pi^2\,\frac{\mu_f}{\mu_s}\,\epsilon . \label{near}
\end{equation}
At 1\% above cutoff this gives $\kappa h\approx9.87\times(3.89/79.47)\times0.01=0.0048$, or a decay length $1/\kappa$ of about 104 $\mu$m. Solving \eqref{xeq} numerically gives 102 $\mu$m, some 200 film thicknesses. The stiff substrate makes the binding weak, since a small slope at the interface is enough to balance the film's stress. Densities enter here, through $\mu_f/\mu_s$.

The numerical solutions farther up are:
\begin{center}
\begin{tabular}{cccc}
$f/f_1$ & $qh$ (rad) & $\omega/k$ (m/s) & $1/\kappa$ ($\mu$m)\\
1.01 & 3.173 & 5839.9 & 102\\
1.10 & 3.455 & 5833 & 9.12\\
1.50 & 4.539 & 4494 & 0.395
\end{tabular}
\end{center}
At $1.50f_1$ the mode is confined to the film and a substrate layer of similar thickness. Its phase $qh$ has moved from $\pi$ towards $3\pi/2=4.712$, the value for a clamped lower face. The substrate thus acts as a free boundary at cutoff and nearly as a rigid one well above it. At the wavenumber of this last case the finite elements return 2.8382 GHz, which agrees with $1.50f_1$ to the digits shown.

The phase speed changes slowly at first. From \eqref{defs}, $k^2=\omega^2/c_s^2+\kappa^2$, so for small $\kappa$
\begin{equation}
k\approx\frac{\omega}{c_s}+\frac{c_s\kappa^2}{2\omega}.
\end{equation}
By \eqref{near} the correction grows as $\epsilon^2$. The dispersion curve therefore leaves the line $\omega=c_sk$ tangentially, and the group speed at cutoff is also $c_s$. In a measurement of phase speed alone, the onset would be hard to locate: 1\% above cutoff, the speed differs from $c_s$ by less than 0.1 m/s.

The first mode, $n=0$, behaves differently. For $V\ll1$ its root is small, $x\tan x\approx x^2\approx V^2$, and
\begin{equation}
\kappa h\approx\frac{\mu_f}{\mu_s}V^2>0 .
\end{equation}
It is bound at every positive frequency, though weakly. At 0.02 GHz, $V=\pi f/f_1=0.033$, and the decay length is about 9 mm. This exceeds the thickness of a wafer, so on a real wafer the motion at this frequency fills the whole thickness and is not confined near the film.

\subsection{Sensitivity to the data}

Let $r=c_f/c_s$. The logarithm of \eqref{cutoff} is
\begin{equation}
\ln f_1=\ln c_f-\ln h-\tfrac12\ln(1-r^2)-\ln2 .
\end{equation}
Since $\partial r^2/\partial\ln c_f=2r^2$ and $\partial r^2/\partial\ln c_s=-2r^2$,
\begin{align}
\frac{\partial\ln f_1}{\partial\ln h}&=-1,\\
\frac{\partial\ln f_1}{\partial\ln c_f}&=1+\frac{r^2}{1-r^2}=\frac1{1-r^2}=1.105,\\
\frac{\partial\ln f_1}{\partial\ln c_s}&=-\frac{r^2}{1-r^2}=-0.105 .
\end{align}
An increase of 1\% in film speed raises the cutoff by 1.11\%, and 1\% more thickness lowers it by 0.99\%. The substrate speed matters about ten times less than the film speed.

\subsection{The model beside a real film}

The parameters are in the regime of a porous organosilicate film on a silicon (001) wafer; the film speed and density are rough typical values. A thickness of 500 nm suits an unpatterned test film, and is large for one of the fine lower wiring levels in an advanced chip. Of the simplifications sized here, the isotropic substrate matters most: it can move the cutoff by 3\%, as the first variation shows. A densified surface skin can move it by about half a percent, as in the second. Pores of roughly 2 nm are 500 times smaller than the vertical wavelength, which supports treating the film as a uniform medium.

The finite wafer matters less. Let the substrate have thickness $L=775\ \mu$m and a clamped back. At $\omega=c_sk$ its displacement is linear in depth, $U=B[1-(z-h)/L]$, so $1/L$ takes the place of $\kappa$ in \eqref{love}. At this wavenumber $qh=V$, which is proportional to the frequency, so with $qh=\pi+\delta$ the relative shift of the cutoff is $\delta/\pi$. For small $\delta$,
\begin{equation}
\frac{\delta}{\pi}\approx\frac{\mu_sh}{\pi^2\mu_fL}=0.0013 .
\end{equation}
The finite elements give a shift of $+0.13\%$. With a free back, the condition $U'=0$ holds throughout the substrate at threshold, and the cutoff stays where it was.

Damping in the film can be described by $\mu_f\to\mu_f(1-i/Q)$. Then $V-\pi=a+ib$, with $b$ of order $1/Q$. Near threshold the real part of $\kappa$ is, to leading order, proportional to
\begin{equation}
\mathrm{Re}\left[(1-i/Q)(a+ib)\right]=a+b/Q .
\end{equation}
It changes sign at $a=-b/Q$, which is of order $1/Q^2$; the terms neglected are of that order too. The onset of binding, defined as the point where the real part of $\kappa$ turns positive, therefore does not move in first order. For a rough $Q=50$ the computed shift is $+0.006\%$. Above the onset, damping attenuates the wave as it travels. At the onset itself $\kappa$ is purely imaginary, so $k^2=\omega^2/c_s^2+\kappa^2$ is real and this attenuation vanishes. The film still dissipates: with $b>0$ the substrate field is then a plane wave travelling up towards the film, which supplies the lost energy from depth. With damping, decay into the substrate and a phase speed below $c_s$ are no longer the same condition. The phase speed falls below $c_s$ only when the real part of $\kappa$ exceeds the imaginary part, $a\approx b$. This happens about 1.1\% above $f_1$ for $Q=50$, a shift of first order in $1/Q$.

\section{Variation 1: another direction on silicon}

\textit{Silicon is cubic. The speed of 5840 m/s applies to travel along [100] on the (001) surface. What is the cutoff for travel along [110], with the film unchanged? Use the rough constants $C_{11}=166$ GPa and $C_{12}=64$ GPa.}

The vertical plane containing [110] is a mirror plane of the crystal. Displacement perpendicular to it is odd under the reflection, and displacement within it is even, so the two do not mix. A pure Love mode still exists, but its two shear moduli now differ.

For the horizontal shear, a strain $\gamma$ between [110] and $[1\bar10]$ is, in the cube axes, $e_{11}=\gamma/2$ and $e_{22}=-\gamma/2$. Its energy density is
\begin{equation}
\tfrac12C_{11}(e_{11}^2+e_{22}^2)+C_{12}e_{11}e_{22}
=\tfrac14(C_{11}-C_{12})\gamma^2 .
\end{equation}
Setting this equal to $\tfrac12C'\gamma^2$ gives $C'=(C_{11}-C_{12})/2=51$ GPa. The vertical shear keeps the modulus $C_{44}=\mu_s$. In the substrate
\begin{equation}
C_{44}U''=(C'k^2-\rho_s\omega^2)U ,
\end{equation}
so the decay constant vanishes at $\omega/k=\sqrt{C'/\rho_s}=4679$ m/s. The interface is again stress-free there, and $qh=\pi$. Equation \eqref{cutoff} holds with this speed in place of $c_s$:
\begin{equation}
f_1^{[110]}=\frac{1.800\ \text{GHz}}{\sqrt{1-(1800/4679)^2}}=1.950\ \text{GHz},
\end{equation}
which is 3.1\% above the value for [100]. Between these two directions the mirror symmetry is lost, the motions mix, and this formula does not apply.

\section{Variation 2: a densified skin}

\textit{Plasma treatment has turned the top $d=20$ nm of the film into a skin with density 1.6 g/cm$^3$ and shear speed 2800 m/s (rough values). The total thickness is still 500 nm and the substrate is that of the main problem. How far does the cutoff move?}

At threshold $k=\omega/c_s$. In a layered film the wave equation then reads
\begin{equation}
(\mu U')'+\omega^2mU=0,\qquad m=\rho-\frac{\mu}{c_s^2},
\end{equation}
with zero stress at both faces. Multiply by $U$ and integrate over the film. The boundary term vanishes, and
\begin{equation}
\omega^2=\frac{\int_0^h\mu U'^2\,dz}{\int_0^hmU^2\,dz}.
\end{equation}
This quotient is stationary about the true mode, so the leading shift follows from the unperturbed shape $U=\cos(\pi z/h)$. In the skin $U^2\approx1$, while $U'^2$ is proportional to $z^2$. In the numerator the added stiffness therefore contributes only in order $(d/h)^3$, and this part is dropped. Its effect on $m$ is kept. The denominator changes from $m_fh/2$ by $(m_{\rm skin}-m_f)d$, hence
\begin{equation}
\frac{\delta f}{f}=\frac12\frac{\delta(\omega^2)}{\omega^2}
\approx-\frac{m_{\rm skin}-m_f}{m_f}\,\frac dh .
\end{equation}
With $m_f=1.086$ and $m_{\rm skin}=1.232$ g/cm$^3$, the shift is $-0.135\times0.04=-0.54\%$. The finite elements give $-0.51\%$. The skin is stiffer than the film, yet the cutoff falls. Near the free surface the vertical shear strain $U'$ is close to zero, so the added stiffness acts almost only through the horizontal shear, as the term $\mu/c_s^2$ in $m$. This term rises by 0.25 g/cm$^3$ in the skin, while the density rises by 0.40 g/cm$^3$, so the added mass prevails. This balance depends on the substrate speed: for travel along [110], with 4679 m/s in place of $c_s$, the two terms nearly cancel and the same skin moves the cutoff by less than 0.01\%. The full set of values is in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
film thickness: 500 nm
film shear speed: 1800 m/s
substrate shear speed: 5840 m/s
film density (rough): 1.20 g/cm3
substrate density (rough): 2.33 g/cm3
film shear modulus: 3.89 GPa
substrate shear modulus: 79.47 GPa
speed ratio c_f/c_s: 0.30822
root factor sqrt(1-(c_f/c_s)^2): 0.95132
quarter-wave estimate c_f/4h: 0.900 GHz
half-wave estimate c_f/2h: 1.800 GHz
second-mode cutoff, formula: 1.8921 GHz
second-mode cutoff, elements, free bottom: 1.8921 GHz
second-mode cutoff, elements, clamped: 1.8922 GHz
third-mode cutoff, formula: 3.7842 GHz
third-mode cutoff, elements: 3.7843 GHz
horizontal wavelength at cutoff: 3086 nm
vertical wavelength in film at cutoff: 1000 nm
bound modes counted at 0.02 GHz: 1
bound modes counted at 1.85 GHz: 1
bound modes counted at 1.95 GHz: 2
at 1.01 f_1 = 1.9110 GHz: qh = 3.1730 rad
  phase speed 5839.9 m/s, decay length 102 um
at 1.10 f_1 = 2.0813 GHz: qh = 3.4553 rad
  phase speed 5833.0 m/s, decay length 9.12 um
at 1.50 f_1 = 2.8382 GHz: qh = 4.5389 rad
  phase speed 4494.1 m/s, decay length 0.395 um
elements at the k of the 1.50 f_1 case: 2.8382 GHz
exponent of film speed in cutoff: 1.1050
shift for +1% film speed: +1.11 %
shift for +1% thickness: -0.99 %
silicon C11, C12 (rough): 166, 64 GPa
in-plane shear speed along [110]: 4679 m/s
cutoff along [110]: 1.9501 GHz
shift along [110]: +3.06 %
skin (rough): 20 nm, 1.6 g/cm3, 2800 m/s
shift by skin, elements: -0.51 %
shift by skin, first order: -0.54 %
film quality factor (rough): 50
shift of onset by damping: +0.0060 %
wafer thickness: 775 um
shift by wafer with clamped back: +0.134 %
shift by wafer with free back, size: 0.0003 %
pore size (rough): 2 nm
vertical wavelength / pore size: 500
\end{verbatim}
